# Ward–Tordai adsorption and the window of square-root surfactant loading: test program

```python
"""
Result under test (Ward-Tordai equation, planar surface, still liquid):
  G(t) = G0 + 2 c_b sqrt(D t/pi) - sqrt(D/pi) * int_0^t c_s(u)/sqrt(t-u) du
and its early limit for a clean surface while c_s << c_b,
  G = 2 c_b sqrt(D t/pi).
G: molecules per area on the surface, G0: initial value, c_b: bulk density,
c_s: density just below the surface, D: diffusion coefficient.
k_a: adsorption velocity, k_d: desorption rate, K: slope G/c_s at low coverage.
The example uses micrometres, seconds and numbers of molecules internally.
"""
import numpy as np
from scipy.constants import Avogadro, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.special import erfc, erfcx


def early_law(D, c_b, t):
    return 2 * c_b * np.sqrt(D * t / np.pi)


def simulate(D, c_b, t_end, subsurface, initial=0.0, curvature=0.0,
             film=None, cells=250):
    """Finite-volume diffusion outside a surface; returns G(t), c_s(t).
    curvature = 1/radius of a sphere; film = distance to a stirred bulk."""
    length = film if film is not None else 8 * np.sqrt(D * t_end)
    faces = length * np.linspace(0, 1, cells + 1) ** 2
    centres = 0.5 * (faces[1:] + faces[:-1])
    area = (1 + curvature * faces) ** 2
    volume = np.diff(faces + curvature * faces**2
                     + curvature**2 * faces**3 / 3)
    conductance = D / centres[0]
    outer = D / (faces[-1] - centres[-1]) if film is not None else 0.0

    def rate(t, state):
        c = state[1:]
        c_s = subsurface(state[0], c[0], conductance)
        inward = np.empty(cells + 1)
        inward[0] = conductance * (c[0] - c_s)
        inward[1:-1] = D * np.diff(c) / np.diff(centres)
        inward[-1] = outer * (c_b - c[-1])
        change = np.diff(area * inward) / volume
        return np.concatenate(([inward[0]], change))

    start = np.full(cells + 1, float(c_b))
    start[0] = initial
    pattern = diags([1, 1, 1], [-1, 0, 1], shape=(cells + 1, cells + 1))
    run = solve_ivp(rate, (0, t_end), start, method="BDF", rtol=1e-7,
                    atol=1e-8 * c_b, dense_output=True,
                    jac_sparsity=pattern.tocsc())
    assert run.success

    def observe(t):
        state = run.sol(t)
        return state[0], subsurface(state[0], state[1], conductance)
    return observe


def kinetic_surface(k_a, k_d, maximum=np.inf):
    """Subsurface density that balances diffusion and surface kinetics."""
    def subsurface(loading, c_first, conductance):
        return ((conductance * c_first + k_d * loading)
                / (conductance + k_a * (1 - loading / maximum)))
    return subsurface


def perfect_sink(loading, c_first, conductance):
    return 0.0 * loading


def solve_integral_equation(D, c_b, t_end, isotherm, ceiling, steps):
    """March the integral equation with c_s = isotherm(G), clean start."""
    t = t_end * (np.arange(steps + 1) / steps) ** 2
    loading = np.zeros(steps + 1)
    c_s = np.zeros(steps + 1)
    factor = np.sqrt(D / np.pi)
    for k in range(1, steps + 1):
        left = np.sqrt(t[k] - t[:k])
        right = np.sqrt(t[k] - t[1:k + 1])
        total = 2 * (left - right)
        w_right = (left**2 * total - 2 * (left**3 - right**3) / 3)
        w_right /= np.diff(t[:k + 1])
        w_left = total - w_right
        past = w_left @ c_s[:k] + w_right[:-1] @ c_s[1:k]
        known = early_law(D, c_b, t[k]) - factor * past
        weight = factor * w_right[-1]
        loading[k] = brentq(lambda g: g + weight * isotherm(g) - known,
                            0.0, ceiling * (1 - 1e-12))
        c_s[k] = isotherm(loading[k])
    return t, loading


# The identity itself, on a preloaded surface that loses molecules.
D0, c0, t0, preload = 0.7, 1.3, 2.0, 1.5
observe = simulate(D0, c0, t0, kinetic_surface(3.0, 1.5, 2.0), preload)
nodes, weights = np.polynomial.legendre.leggauss(60)
angle = np.pi * (nodes + 1) / 4
history = observe(t0 * np.sin(angle) ** 2)[1]
memory = np.pi / 4 * np.sum(weights * 2 * np.sqrt(t0)
                            * np.sin(angle) * history)
identity = preload + early_law(D0, c0, t0) - np.sqrt(D0 / np.pi) * memory
direct = observe(t0)[0]
identity_error = abs(identity / direct - 1)
assert identity_error < 2e-3

# Linear isotherm: closed form against the diffusion solver.
slope = 1.5
observe = simulate(D0, c0, 4.0, lambda g, c, h: g / slope)
for time in (0.2, 1.0, 4.0):
    closed = slope * c0 * (1 - erfcx(np.sqrt(D0 * time) / slope))
    assert abs(observe(time)[0] / closed - 1) < 3e-3
z = 1e-3
first_correction = 2 * z / np.sqrt(np.pi) - (1 - erfcx(z))
assert abs(first_correction / z**2 - 1) < 2e-3

# Finite adsorption velocity, no desorption: linear start, later offset.
velocity = 2.0


def irreversible(D, c_b, k_a, t):
    y = k_a * np.sqrt(t / D)
    return early_law(D, c_b, t) - c_b * D / k_a * (1 - erfcx(y))


observe = simulate(D0, c0, 20.0, kinetic_surface(velocity, 0.0))
for time in (0.2, 2.0, 20.0):
    closed = irreversible(D0, c0, velocity, time)
    assert abs(observe(time)[0] / closed - 1) < 3e-3
assert abs(observe(1e-4)[0] / (velocity * c0 * 1e-4) - 1) < 0.03
offset = early_law(D0, c0, 20.0) - observe(20.0)[0]
assert abs(offset / (c0 * D0 / velocity) - 1) < 0.08

# Strong molecular exchange does not by itself end the square-root law.
fast_off = 100.0
observe = simulate(1.0, 1.0, 0.1, kinetic_surface(1000.0, fast_off))
exchange_loading = observe(0.1)[0]
net_rate = (observe(0.1)[0] - observe(0.098)[0]) / 0.002
exchange_ratio = fast_off * exchange_loading / net_rate
exchange_law = exchange_loading / early_law(1.0, 1.0, 0.1)
assert exchange_ratio > 10 and 0.95 < exchange_law < 1.0
assert abs(exchange_ratio / (2 * fast_off * 0.1) - 1) < 0.1

# Example: rough typical values for a dilute nonionic surfactant bath.
D = 300.0
bulk_molar, half_molar = 0.02, 0.001
maximum_nm2 = 1.8
t_read, t_end = 2.0, 80.0
per_um3 = Avogadro * 1e-18
c_b, c_half = bulk_molar * per_um3, half_molar * per_um3
maximum = maximum_nm2 * 1e6
K = maximum / c_half
equilibrium = maximum * c_b / (c_b + c_half)


def langmuir(g):
    return c_half * g / (maximum - g)


t, loading = solve_integral_equation(D, c_b, t_end, langmuir, maximum, 600)
ratio = np.ones_like(t)
ratio[1:] = loading[1:] / early_law(D, c_b, t[1:])


def ratio_at(time):
    return np.interp(np.sqrt(time), np.sqrt(t), ratio)


t_c, load_c = solve_integral_equation(D, c_b, t_end, langmuir, maximum, 300)
ratio_c = np.ones_like(t_c)
ratio_c[1:] = load_c[1:] / early_law(D, c_b, t_c[1:])
coarse = np.interp(np.sqrt(t_read), np.sqrt(t_c), ratio_c)
deficit = 1 - ratio_at(t_read)
assert abs((1 - coarse) / deficit - 1) < 0.01

observe = simulate(D, c_b, t_end, lambda g, c, h: langmuir(g))
solver_gap = 0.0
for time in (2.0, 8.0, 30.0, 80.0):
    from_equation = ratio_at(time) * early_law(D, c_b, time)
    gap = abs(observe(time)[0] / from_equation - 1)
    solver_gap = max(solver_gap, gap)
assert solver_gap < 3e-3

# Two-sided bound on the departure from the square-root law.
cover = early_law(D, c_b, t) / maximum
use = (cover > 0) & (cover < 0.9)
bound = np.sqrt(np.pi * D * t[use]) / (2 * K * (1 - cover[use]))
assert np.all(1 - ratio[use] >= 0)
assert np.all(1 - ratio[use] <= bound * 1.001)
cover_read = early_law(D, c_b, t_read) / maximum
bound_read = np.sqrt(np.pi * D * t_read) / (2 * K * (1 - cover_read))

exponents = np.gradient(np.log(loading[1:]), np.log(t[1:]))
exponent = np.interp(t_read, t[1:], exponents)
assert 0.47 < exponent < 0.5
t_five = np.interp(-0.95, -ratio[1:], t[1:])
t_fill = np.pi * (equilibrium / (2 * c_b)) ** 2 / D

# Neglected effects, with formulas tested where the effects are large.
radius, film = 1000.0, 50.0


def sphere_gain(R, time):
    return np.sqrt(np.pi * D * time) / (2 * R)


def film_gain(thickness, time):
    q = np.arange(1, 30) * thickness / np.sqrt(D * time)
    terms = np.exp(-q**2) / np.sqrt(np.pi) - q * erfc(q)
    return 2 * np.sqrt(np.pi) * np.sum(terms)


observe = simulate(D, c_b, 20.0, perfect_sink, curvature=1 / 100.0)
measured = observe(20.0)[0] / early_law(D, c_b, 20.0)
assert abs(measured / (1 + sphere_gain(100.0, 20.0)) - 1) < 3e-3
observe = simulate(D, c_b, 20.0, perfect_sink, film=film)
measured = observe(20.0)[0] / early_law(D, c_b, 20.0)
assert film_gain(film, 20.0) > 0.1
assert abs(measured / (1 + film_gain(film, 20.0)) - 1) < 3e-3

k_a = 200.0
k_d = k_a / K
observe = simulate(D, c_b, t_read, kinetic_surface(k_a, k_d, maximum))
kinetic_loading = observe(t_read)[0]
kinetic_ratio = kinetic_loading / early_law(D, c_b, t_read)
kinetic_net = (kinetic_loading - observe(0.99 * t_read)[0]) / (0.01 * t_read)
gross_to_net = k_d * kinetic_loading / kinetic_net

cool, warm = 25.0, 60.0
viscosity_cool, viscosity_warm = 0.9, 0.5
D_factor = ((warm + zero_Celsius) / (cool + zero_Celsius)
            * viscosity_cool / viscosity_warm)
micelle_molar = 0.2

print("INPUTS (rough typical values)")
print(f"diffusion coefficient D = {D:.0f} um^2/s")
print(f"bulk concentration = {bulk_molar:.3f} mol/m^3")
print(f"half-coverage concentration = {half_molar:.3f} mol/m^3")
print(f"full monolayer = {maximum_nm2:.2f} molecules/nm^2")
print(f"reading time = {t_read:.1f} s")
print("MAIN RESULTS")
print(f"bulk number density = {c_b:.4e} molecules/um^3")
print(f"low-coverage slope K = {K:.0f} um")
print(f"K^2/D = {K**2 / D:.3e} s")
print(f"equilibrium loading = {equilibrium / 1e6:.3f} molecules/nm^2")
print(f"diffusion length sqrt(Dt) at reading = {np.sqrt(D*t_read):.2f} um")
early_read = early_law(D, c_b, t_read)
print(f"square-root loading at reading = {early_read/1e6:.4f} molecules/nm^2")
print(f"same in mol/m^2 = {early_read * 1e12 / Avogadro:.3e} mol/m^2")
print(f"collected depth loading/bulk = {early_read / c_b:.2f} um")
print(f"square-root coverage at reading = {cover_read:.4f} (no unit)")
print(f"Langmuir deficit at reading = {100 * deficit:.2f} %")
print(f"upper bound on that deficit = {100 * bound_read:.2f} %")
print(f"local time exponent at reading = {exponent:.4f} (no unit)")
print("TABLE: time, square-root law, Langmuir solution, ratio")
for time in (0.5, 2.0, 8.0, 30.0):
    law = early_law(D, c_b, time) / 1e6
    r = ratio_at(time)
    print(f"{time:5.1f} s  {law:.4f} nm^-2  {law * r:.4f} nm^-2  {r:.4f}")
print(f"time of 5 % Langmuir deficit = {t_five:.1f} s")
print(f"time for square-root law to reach equilibrium = {t_fill:.1f} s")
print(f"Langmuir/equilibrium loading at that time = "
      f"{ratio_at(t_fill):.3f} (no unit)")
print("NEGLECTED EFFECTS at the reading time")
print(f"rough adsorption velocity k_a = {k_a:.0f} um/s")
print(f"desorption rate k_d = k_a/K = {k_d:.4f} 1/s")
print(f"linear start needs t << D/k_a^2 = {D / k_a**2:.4f} s")
print(f"deficit with finite rate and Langmuir = {100*(1-kinetic_ratio):.2f} %")
print(f"gross desorption / recent mean net uptake = {gross_to_net:.3f} (no unit)")
print(f"bubble radius = {radius:.0f} um")
print(f"gain from curvature = {100 * sphere_gain(radius, t_read):.2f} %")
print(f"rough stirred-film thickness = {film:.0f} um")
print(f"film diffusion time = {film**2 / D:.1f} s")
print(f"gain from stirring = {100 * film_gain(film, t_read):.2f} %")
print(f"temperatures compared = {cool:.0f} and {warm:.0f} deg C")
print(f"rough viscosities = {viscosity_cool:.1f}, {viscosity_warm:.1f} mPa s")
print(f"loading factor when warm = {np.sqrt(D_factor):.2f} (no unit)")
print(f"rough micelle threshold = {micelle_molar:.1f} mol/m^3")
print("CHECKS")
print(f"identity error, preloaded surface = {identity_error:.1e} (no unit)")
print(f"largest gap of two Langmuir solvers = {solver_gap:.1e} (no unit)")
print(f"strong exchange: gross/recent mean net = {exchange_ratio:.1f} (no unit)")
print(f"strong exchange: loading/law = {exchange_law:.4f} (no unit)")
print("every check passed")
```

Output:

```
INPUTS (rough typical values)
diffusion coefficient D = 300 um^2/s
bulk concentration = 0.020 mol/m^3
half-coverage concentration = 0.001 mol/m^3
full monolayer = 1.80 molecules/nm^2
reading time = 2.0 s
MAIN RESULTS
bulk number density = 1.2044e+04 molecules/um^3
low-coverage slope K = 2989 um
K^2/D = 2.978e+04 s
equilibrium loading = 1.714 molecules/nm^2
diffusion length sqrt(Dt) at reading = 24.49 um
square-root loading at reading = 0.3329 molecules/nm^2
same in mol/m^2 = 5.528e-07 mol/m^2
collected depth loading/bulk = 27.64 um
square-root coverage at reading = 0.1849 (no unit)
Langmuir deficit at reading = 0.86 %
upper bound on that deficit = 0.89 %
local time exponent at reading = 0.4949 (no unit)
TABLE: time, square-root law, Langmuir solution, ratio
  0.5 s  0.1664 nm^-2  0.1658 nm^-2  0.9961
  2.0 s  0.3329 nm^-2  0.3301 nm^-2  0.9914
  8.0 s  0.6658 nm^-2  0.6520 nm^-2  0.9792
 30.0 s  1.2893 nm^-2  1.2040 nm^-2  0.9339
time of 5 % Langmuir deficit = 23.0 s
time for square-root law to reach equilibrium = 53.0 s
Langmuir/equilibrium loading at that time = 0.862 (no unit)
NEGLECTED EFFECTS at the reading time
rough adsorption velocity k_a = 200 um/s
desorption rate k_d = k_a/K = 0.0669 1/s
linear start needs t << D/k_a^2 = 0.0075 s
deficit with finite rate and Langmuir = 6.60 %
gross desorption / recent mean net uptake = 0.256 (no unit)
bubble radius = 1000 um
gain from curvature = 2.17 %
rough stirred-film thickness = 50 um
film diffusion time = 8.3 s
gain from stirring = 0.28 %
temperatures compared = 25 and 60 deg C
rough viscosities = 0.9, 0.5 mPa s
loading factor when warm = 1.42 (no unit)
rough micelle threshold = 0.2 mol/m^3
CHECKS
identity error, preloaded surface = 5.6e-06 (no unit)
largest gap of two Langmuir solvers = 1.8e-04 (no unit)
strong exchange: gross/recent mean net = 20.4 (no unit)
strong exchange: loading/law = 0.9700 (no unit)
every check passed
```
